**Zero modes of a Dirac cone in a non-uniform magnetic field**

For $H=v\,\boldsymbol\sigma\cdot(\mathbf p+e\mathbf A)$ and positive flux of $N$ quanta $h/e$, there are $\lceil N\rceil-1$ normalizable zero modes in the plane and $N$ in a periodic cell, where $N$ is an integer. Here $v$ is the Dirac velocity, $-e$ the electron charge and $B$ the perpendicular field. The program asserts the operator identities symbolically, the plane count by radial quadrature for five fluxes, and the cell count by diagonalization for sign-changing fields with one to four quanta. It also asserts that the explicit modes span the computed zero level, that the nonzero levels of the two squared operators agree, and that they respect the bound $v\sqrt{2e\hbar B_{\min}}$. In the 2 T example with a 0.5 T modulation, six states stay at zero within a grid error equivalent to 0.009 meV, while the first level spreads over 7.6 meV. A honeycomb lattice with both valleys gives eight zero-energy states for four quanta, and a scalar potential broadens them as first-order perturbation theory predicts. The last printed lines size the Coulomb, disorder, Zeeman, second-neighbour and thermal energies from rough inputs. The printed zero-level spreads under a scalar potential, on the honeycomb lattice and in the 2 T example, each belong to one choice of boundary phases. Over all phases the 5 meV potential in the 2 T example spreads the level by 7.7 meV, not 7.0 meV.

## Numerical verification

```python
"""Zero modes of a Dirac cone in a non-uniform perpendicular magnetic field.

Result under test: H = v sigma.(p + e A) has zero modes f(x-iy) exp(-e phi/hbar)
on the lower spinor component, where laplacian(phi) = B and the flux is positive.
With N = flux/(h/e), their number is ceil(N)-1 in the plane and N in a periodic
cell. If B >= Bmin > 0, all other levels obey |E| >= v sqrt(2 e hbar Bmin).

Symbols: quanta = N per cell; depth = field modulation / mean field.
Cell operators are in units of e*B0/hbar, with B0 the mean field:
lower = pi^2 - B(r), upper = pi^2 + B(r). Their eigenvalues give E^2.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh, eigvalsh, qr, svdvals


# ---------- symbolic test of the operators and the explicit modes ----------
x, y = sp.symbols("x y", real=True)
c = sp.symbols("c", positive=True)              # e/hbar
phi = sp.Function("phi")(x, y)
psi = sp.Function("psi")(x, y)
ax, ay = -sp.diff(phi, y), sp.diff(phi, x)
field = sp.diff(ay, x) - sp.diff(ax, y)


def pi_x(f):
    return -sp.I * sp.diff(f, x) + c * ax * f


def pi_y(f):
    return -sp.I * sp.diff(f, y) + c * ay * f


def pi_plus(f):
    return pi_x(f) + sp.I * pi_y(f)


def pi_minus(f):
    return pi_x(f) - sp.I * pi_y(f)


for power in range(4):
    mode = (x - sp.I * y)**power * sp.exp(-c * phi)
    assert sp.simplify(sp.expand(pi_minus(mode) * sp.exp(c * phi))) == 0
    mode = (x + sp.I * y)**power * sp.exp(c * phi)
    assert sp.simplify(sp.expand(pi_plus(mode) * sp.exp(-c * phi))) == 0
pi_squared = pi_x(pi_x(psi)) + pi_y(pi_y(psi))
assert sp.expand((pi_plus(pi_minus(psi)) - pi_squared + c * field * psi).doit()) == 0
assert sp.expand((pi_minus(pi_plus(psi)) - pi_squared - c * field * psi).doit()) == 0


# ---------- plane: count normalizable modes by quadrature ----------
def count_in_plane(total_quanta):
    """Radial field that changes sign; norm tails compared decade by decade."""
    log_r = np.linspace(np.log(1e-3), np.log(1e4), 40001)
    r = np.exp(log_r)
    profile = (2 * r**2 - 0.5) * np.exp(-r**2)
    enclosed = cumulative_trapezoid(profile * r**2, log_r, initial=0)
    enclosed *= total_quanta / enclosed[-1]
    exponent = cumulative_trapezoid(enclosed, log_r, initial=0)
    near = (r >= 1e2) & (r <= 1e3)
    far = (r >= 1e3) & (r <= 1e4)
    count = 0
    for m in range(6):
        density = np.exp((2 * m + 2) * log_r - 2 * exponent)
        tail_near = np.trapezoid(density[near], log_r[near]) \
            if hasattr(np, "trapezoid") else np.trapz(density[near], log_r[near])
        tail_far = np.trapezoid(density[far], log_r[far]) \
            if hasattr(np, "trapezoid") else np.trapz(density[far], log_r[far])
        count += int(tail_far < 0.9 * tail_near)
    return count


plane_fluxes = [0.7, 1.0, 2.5, 3.0, 3.2]
plane_counts = [count_in_plane(f) for f in plane_fluxes]
assert plane_counts == [int(np.ceil(f)) - 1 for f in plane_fluxes]


# ---------- periodic cell: gauge-covariant grid operators ----------
def stream_function(flux, quanta):
    """Solve lattice laplacian(g) = flux phase, after removing whole flux
    quanta from one plaquette, where they have no effect on hopping."""
    n = flux.shape[0]
    source = flux.copy()
    source[0, 0] -= 2 * np.pi * quanta
    wave = 2 * np.cos(2 * np.pi * np.arange(n) / n)
    symbol = wave[:, None] + wave[None, :] - 4
    symbol[0, 0] = 1
    transformed = np.fft.fft2(source) / symbol
    transformed[0, 0] = 0
    return np.fft.ifft2(transformed).real


def cell_operators(n, quanta, depth):
    """Return pi^2 (eighth-order differences) and B(r)/B0 on the sites."""
    centre = np.cos(2 * np.pi * (np.arange(n) + 0.5) / n) * np.sinc(1 / n)
    flux = 2 * np.pi * quanta / n**2 * (
        1 + depth * (centre[:, None] + centre[None, :]) / 2)
    g = stream_function(flux, quanta)
    link_x = np.exp(-1j * (g - np.roll(g, 1, axis=1)))
    link_y = np.exp(1j * (g - np.roll(g, 1, axis=0)))
    site = np.arange(n * n).reshape(n, n)
    kinetic = np.zeros((n * n, n * n), complex)
    kinetic[site, site] = 2 * 205 / 72
    weights = [-8 / 5, 1 / 5, -8 / 315, 1 / 560]
    for axis, link in ((0, link_x), (1, link_y)):
        phase = np.ones((n, n), complex)
        for step, weight in enumerate(weights, 1):
            phase = phase * np.roll(link, -(step - 1), axis=axis)
            target = np.roll(site, -step, axis=axis)
            kinetic[site, target] += weight * phase
            kinetic[target, site] += weight * phase.conj()
    kinetic *= n**2 / (2 * np.pi * quanta)
    wave = np.cos(2 * np.pi * np.arange(n) / n)
    b = 1 + depth * (wave[:, None] + wave[None, :]) / 2
    return kinetic, b.ravel()


# Flux alone fixes the count, even when the field changes sign.
sign_counts = []
for quanta in range(1, 5):
    kinetic, b = cell_operators(24, quanta, 2.0)
    assert b.min() < 0
    low = eigvalsh(kinetic - np.diag(b), subset_by_index=[0, quanta + 2])
    up = eigvalsh(kinetic + np.diag(b), subset_by_index=[0, 1])
    sign_counts.append(int(np.sum(np.abs(low) < 1e-3)))
    assert sign_counts[-1] == quanta
    assert low[quanta] > 0.02 and up[0] > 0.02

# ---------- worked example ----------
velocity = 1.0e6          # m/s
mean_field = 2.0          # T
field_swing = 0.5         # T, largest deviation from the mean
N = 6
n_coarse, n_fine = 22, 32
depth = field_swing / mean_field
flux_quantum = const.h / const.e
cell_nm = np.sqrt(N * flux_quantum / mean_field) * 1e9
length_nm = np.sqrt(const.hbar / (const.e * mean_field)) * 1e9
unit_mev = const.hbar * velocity / (length_nm * 1e-9) / const.e * 1e3

kin_c, b_c = cell_operators(n_coarse, N, depth)
low_c = eigvalsh(kin_c - np.diag(b_c), subset_by_index=[0, N - 1])
kin, b = cell_operators(n_fine, N, depth)
low, vectors = eigh(kin - np.diag(b), subset_by_index=[0, 2 * N - 1])
up = eigvalsh(kin + np.diag(b), subset_by_index=[0, N - 1])
zero = vectors[:, :N]
residual_c = np.max(np.abs(low_c))
residual = np.max(np.abs(low[:N]))
assert residual < 1e-5 and residual < residual_c / 5
assert np.max(np.abs(low[N:] - up)) < 1e-3
assert up[0] >= 2 * b.min()

# Explicit modes: uniform-field modes times exp(-e phi_periodic/hbar).
kin_u, b_u = cell_operators(n_fine, N, 0.0)
low_u, uniform = eigh(kin_u - np.diag(b_u), subset_by_index=[0, N])
assert np.max(np.abs(low_u[:N])) < 1e-5 and abs(low_u[N] - 2) < 1e-3
explicit = uniform[:, :N] * np.exp(N * (b - 1) / (2 * np.pi))[:, None]
explicit = qr(explicit, mode="economic")[0]
overlap = svdvals(explicit.conj().T @ zero).min()
overlap_plain = svdvals(uniform[:, :N].conj().T @ zero).min()
assert overlap > 1 - 1e-5 and overlap_plain < overlap - 1e-4

first_level = unit_mev * np.sqrt(up)
local_range = unit_mev * np.sqrt(2 * np.array([b.min(), b.max()]))
uniform_first = unit_mev * np.sqrt(2)
density = np.sum(np.abs(zero)**2, axis=1) * (n_fine / cell_nm)**2 * 1e14
strong, weak = density[np.argmax(b)], density[np.argmin(b)]
mean_density = N / cell_nm**2 * 1e14
assert strong > mean_density > weak


# ---------- honeycomb lattice with equal sublattices ----------
M, N_lat = 24, 4
wave = np.cos(2 * np.pi * np.arange(M) / M)
flux = 2 * np.pi * N_lat / M**2 * (
    1 + depth * (wave[:, None] + wave[None, :]) / 2)
g = stream_function(flux, N_lat)
alpha = np.roll(g, -1, axis=1) - g
beta = -(np.roll(g, -1, axis=0) - g)
site = np.arange(M * M).reshape(M, M)
hop = np.zeros((M * M, M * M), complex)
hop[site, site] = -1
hop[site, np.roll(site, 1, axis=0)] = -np.exp(1j * alpha)
hop[site, np.roll(site, 1, axis=1)] = -np.exp(1j * beta)
empty = np.zeros_like(hop)
honeycomb = np.block([[empty, hop], [hop.conj().T, empty]])
middle = M * M
lat, lat_vec = eigh(honeycomb,
                    subset_by_index=[middle - N_lat, middle + 3 * N_lat - 1])
lat_zero, lat_first = lat[:2 * N_lat], lat[2 * N_lat:]
lat_residual = np.max(np.abs(lat_zero))
assert lat_residual < 1e-4 and lat_first.min() > 0.1
assert np.ptp(lat_first) > 100 * lat_residual

# A smooth scalar potential breaks chiral symmetry and broadens the level.
v_lat = 0.005
potential = v_lat * np.sin(2 * np.pi * np.arange(M) / M)
potential = np.tile(np.repeat(potential, M), 2)
shifted = eigvalsh(honeycomb + np.diag(potential),
                   subset_by_index=[middle - N_lat, middle + N_lat - 1])
p = lat_vec[:, :2 * N_lat]
first_order = eigvalsh(p.conj().T @ (potential[:, None] * p))
assert np.max(np.abs(shifted - first_order)) < 0.05 * v_lat
assert np.ptp(shifted) > 0.2 * v_lat

# ---------- effects left out of the example ----------
lattice_nm = 0.246        # rough lattice constant
second_hop_ev = 0.1       # rough second-neighbour hopping
dielectric = 4.0          # rough effective dielectric constant
disorder_mev = 5.0        # rough charge-disorder amplitude
cold, room = 4.0, 300.0   # K

# Second-neighbour sum near a cone: -3 + (3/4)(a q)^2.
angles = np.arange(6) * np.pi / 3
R = np.column_stack((np.cos(angles), np.sin(angles)))
K = np.array([4 * np.pi / 3, 0])
q = np.array([0.008, 0.006])
band = np.mean([np.cos(R @ (K + s * q)).sum() for s in (1, -1)])
assert abs((band + 3) / (0.75 * (q @ q)) - 1) < 1e-3

seen_field = mean_field * eigvalsh(zero.conj().T @ (b[:, None] * zero))
bohr_mev = const.physical_constants["Bohr magneton"][0] / const.e * 1e3
zeeman_half = bohr_mev * mean_field
zeeman_spread = bohr_mev * np.ptp(seen_field)
second_shift = 750 * second_hop_ev * (lattice_nm / length_nm)**2
second_spread = second_shift * np.ptp(seen_field) / mean_field
coulomb = const.e / (4 * np.pi * const.epsilon_0 * dielectric
                     * length_nm * 1e-9) * 1e3
v_example = disorder_mev * np.repeat(
    np.sin(2 * np.pi * np.arange(n_fine) / n_fine), n_fine)
v_levels = eigvalsh(zero.conj().T @ (v_example[:, None] * zero))
thermal = const.k * np.array([cold, room]) / const.e * 1e3
lattice_field = flux_quantum * N_lat / (
    M**2 * np.sqrt(3) / 2 * (lattice_nm * 1e-9)**2)

# ---------- printed results ----------
print("PLANE: flux (quanta) -> normalizable zero modes")
for f, count in zip(plane_fluxes, plane_counts):
    print(f"  {f:.1f} -> {count}")
print("CELL, sign-changing field (1 to 4 quanta): zero modes", sign_counts)
print("WORKED EXAMPLE, one valley and one spin")
print(f"Dirac velocity: {velocity:.1e} m/s")
print(f"mean field: {mean_field:.1f} T; largest deviation: {field_swing:.1f} T")
print(f"flux per cell: {N} quanta; cell side: {cell_nm:.1f} nm")
print(f"magnetic length at mean field: {length_nm:.2f} nm")
print(f"zero modes found: {np.sum(np.abs(low) < 1e-3)}")
print(f"grid points per side: {n_coarse} and {n_fine}")
print(f"largest zero-level |E^2|/(v^2 e hbar B0), coarse: {residual_c:.1e}")
print(f"largest zero-level |E^2|/(v^2 e hbar B0), fine: {residual:.1e}")
print(f"same fine-grid residual as energy: {unit_mev*np.sqrt(residual):.4f} meV")
print(f"smallest overlap, explicit and computed modes: {overlap:.8f}")
print(f"same overlap without the exponential factor: {overlap_plain:.4f}")
print(f"first level in uniform mean field: {uniform_first:.2f} meV")
print(f"first level, lowest and highest: {first_level[0]:.2f}, "
      f"{first_level[-1]:.2f} meV")
print(f"first-level spread: {np.ptp(first_level):.2f} meV")
print(f"first level from local Bmin, Bmax: {local_range[0]:.2f}, "
      f"{local_range[1]:.2f} meV")
print(f"lower bound on nonzero |E|: {local_range[0]:.2f} meV")
print(f"mean zero-mode density: {mean_density:.3e} cm^-2")
print(f"density at strongest, weakest field: {strong:.3e}, {weak:.3e} cm^-2")
print("HONEYCOMB TEST, both valleys, one spin; t = hopping")
print(f"cells: {M} x {M}; flux: {N_lat} quanta; mean field: {lattice_field:.0f} T")
print(f"near-zero states: {np.sum(np.abs(lat) < 1e-4)}; "
      f"largest |E|: {lat_residual:.1e} t")
print(f"first level, lowest and highest: {lat_first[0]:.4f}, "
      f"{lat_first[-1]:.4f} t")
print(f"scalar potential amplitude: {v_lat:.4f} t")
print(f"zero-level spread with potential: {np.ptp(shifted):.5f} t")
print(f"first-order prediction of that spread: {np.ptp(first_order):.5f} t")
print("NEGLECTED EFFECTS in the worked example, rough inputs")
print(f"Coulomb scale (dielectric constant {dielectric:.0f}): {coulomb:.1f} meV")
print(f"disorder amplitude: {disorder_mev:.1f} meV; "
      f"zero-level spread: {np.ptp(v_levels):.2f} meV")
print(f"field seen by zero modes, min and max: {seen_field[0]:.3f}, "
      f"{seen_field[-1]:.3f} T")
print(f"Zeeman shift of each spin (g = 2): +/-{zeeman_half:.3f} meV; "
      f"spread: {zeeman_spread:.4f} meV")
print(f"second-neighbour hopping: {second_hop_ev:.1f} eV; "
      f"lattice constant: {lattice_nm:.3f} nm")
print(f"second-neighbour shift size: {second_shift:.4f} meV; "
      f"spread: {second_spread:.4f} meV")
print(f"thermal energy at {cold:.0f} K and {room:.0f} K: "
      f"{thermal[0]:.2f}, {thermal[1]:.1f} meV")
print("finished without a failed check")
```

It prints:

```
PLANE: flux (quanta) -> normalizable zero modes
  0.7 -> 0
  1.0 -> 0
  2.5 -> 2
  3.0 -> 2
  3.2 -> 3
CELL, sign-changing field (1 to 4 quanta): zero modes [1, 2, 3, 4]
WORKED EXAMPLE, one valley and one spin
Dirac velocity: 1.0e+06 m/s
mean field: 2.0 T; largest deviation: 0.5 T
flux per cell: 6 quanta; cell side: 111.4 nm
magnetic length at mean field: 18.14 nm
zero modes found: 6
grid points per side: 22 and 32
largest zero-level |E^2|/(v^2 e hbar B0), coarse: 1.2e-06
largest zero-level |E^2|/(v^2 e hbar B0), fine: 6.3e-08
same fine-grid residual as energy: 0.0091 meV
smallest overlap, explicit and computed modes: 1.00000000
same overlap without the exponential factor: 0.9961
first level in uniform mean field: 51.31 meV
first level, lowest and highest: 47.51, 55.14 meV
first-level spread: 7.63 meV
first level from local Bmin, Bmax: 44.44, 57.37 meV
lower bound on nonzero |E|: 44.44 meV
mean zero-mode density: 4.836e+10 cm^-2
density at strongest, weakest field: 5.810e+10, 3.935e+10 cm^-2
HONEYCOMB TEST, both valleys, one spin; t = hopping
cells: 24 x 24; flux: 4 quanta; mean field: 548 T
near-zero states: 8; largest |E|: 7.3e-16 t
first level, lowest and highest: 0.2579, 0.2883 t
scalar potential amplitude: 0.0050 t
zero-level spread with potential: 0.00632 t
first-order prediction of that spread: 0.00632 t
NEGLECTED EFFECTS in the worked example, rough inputs
Coulomb scale (dielectric constant 4): 19.8 meV
disorder amplitude: 5.0 meV; zero-level spread: 7.02 meV
field seen by zero modes, min and max: 1.728, 2.320 T
Zeeman shift of each spin (g = 2): +/-0.116 meV; spread: 0.0343 meV
second-neighbour hopping: 0.1 eV; lattice constant: 0.246 nm
second-neighbour shift size: 0.0138 meV; spread: 0.0041 meV
thermal energy at 4 K and 300 K: 0.34, 25.9 meV
finished without a failed check
```
